# Linear-Parabolic Oxide Growth in a Sealed Vessel with Finite Oxygen

## The decision: constant pressure or a falling one

A furnace schedule needs the time to reach a given oxide thickness. If the oxygen is sealed in with the wafers, one must first decide whether the pressure may be treated as constant. In the example below, growing 118 nm on a 25 nm starting oxide takes 19.0 h in the sealed vessel, but 6.6 h if the starting pressure is maintained. All other parameters are the same in the two cases.

The decision rests on the length $a$, the growth that would consume all the oxygen. If the intended growth is a small fraction of $a$, the constant-pressure law serves, with a correction given below. Otherwise the schedule needs the logarithmic law derived here. No schedule can demand more growth than $a$.

## Growth rate at a given pressure

Let $x$ be the oxide thickness. Oxygen molecules pass from the gas into the oxide, diffuse through it and react at the inner interface. Let $C^*$ be the dissolved concentration in equilibrium with the gas, and $C_s$ and $C_i$ the actual concentrations at the outer surface and the inner interface. Let $h$ be the gas-transfer coefficient, $D$ the diffusivity and $k_r$ the first-order reaction constant.

If the concentration profile adjusts quickly compared with the growth, and little oxygen is stored in the film, the three steps carry the same flux $F$:

$$F=h(C^*-C_s)=\frac{D}{x}(C_s-C_i)=k_rC_i. \tag{1}$$

Therefore $C^*-C_s=F/h$, $C_s-C_i=Fx/D$ and $C_i=F/k_r$. Adding these eliminates the two unknown concentrations:

$$C^*=F\left(\frac1h+\frac xD+\frac1{k_r}\right).$$

The three terms are resistances in series. If unit volume of oxide binds $N_1$ oxygen molecules, then $dx/dt=F/N_1$. Multiplying numerator and denominator by $2D$ gives

$$\frac{dx}{dt}=\frac{B}{A+2x},\qquad A=2D\left(\frac1{k_r}+\frac1h\right),\qquad B=\frac{2DC^*}{N_1}. \tag{2}$$

Henry's law makes $C^*$ proportional to the oxygen pressure $p$. With $D$, $k_r$ and $h$ independent of pressure, $A$ is fixed and

$$B(p)=B_0\,\frac p{p_0}, \tag{3}$$

where $B_0$ is the parabolic constant at the starting pressure $p_0$.

## Why the pressure falls linearly

Let the vessel have gas volume $V$ and uniform temperature $T$, and let the oxidizing surfaces have total area $S$. Both faces of a wafer count if both oxidize. All films have the same thickness, $x_i$ at $t=0$. There is no leak and no other oxygen sink, and there is enough substrate. For an ideal gas, conservation of molecules reads

$$\frac{pV}{k_BT}+N_1Sx=\frac{p_0V}{k_BT}+N_1Sx_i.$$

Multiplying by $k_BT/V$ and solving for $p$ gives

$$p=p_0\left(1-\frac{y}{a}\right),\qquad y=x-x_i,\qquad a=\frac{p_0V}{k_BTSN_1}. \tag{4}$$

The pressure vanishes at the limiting thickness $L=x_i+a$. The choice of time origin does not affect $L$ at fixed temperature: a later origin raises $x_i$ by the growth already completed and lowers $a$ by the same amount.

If parts of the vessel are held at different temperatures under a common pressure, $V/T$ in $a$ is replaced by $\int dV/T$. The fall remains linear while those temperatures stay fixed. The growth constants must still refer to the temperature of the wafers.

## Integration

Let $A_i=A+2x_i$, so that $A+2x=A_i+2y$. Equations (2)–(4) give

$$\frac{dy}{dt}=\frac{B_0(1-y/a)}{A_i+2y}. \tag{5}$$

Separating the variables,

$$B_0\,dt=\frac{a(A_i+2y)}{a-y}\,dy.$$

To isolate the singular part, write the factor in the numerator as $A_i+2y=(A_i+2a)-2(a-y)$. Then

$$B_0\,dt=\left[\frac{a(A_i+2a)}{a-y}-2a\right]dy.$$

The integral of $1/(a-y)$ from zero to $y$ is $\ln[a/(a-y)]$. Hence

$$a(A_i+2a)\ln\frac{a}{a-y}-2ay=B_0t. \tag{6}$$

Since $A_i+2a=A+2L$ and $a-y=L-x$, this is

$$\boxed{a(A+2L)\ln\frac{a}{L-x}-2a(x-x_i)=B_0t.} \tag{7}$$

The logarithm records the exhaustion of the gas. The subtracted term arises because the film was thinner, and so less resistive, before it reached its final thickness.

## Thickness as a function of time

Define the remaining growth $u=L-x=a-y$ and

$$\tau=\frac{a(A+2L)}{B_0},\qquad q=\frac{2}{A+2L}. \tag{8}$$

Dividing (7) by $a(A+2L)$ gives $\ln(a/u)-q(a-u)=t/\tau$, or

$$\ln u-qu=\ln a-qa-\frac t\tau.$$

Exponentiation gives

$$ue^{-qu}=U(t),\qquad U(t)=a\,e^{-qa}e^{-t/\tau}. \tag{9}$$

Multiplication by $-q$ puts this in the form $We^W=-qU$ with $W=-qu$. For $A_i>0$, $qa=2a/(A_i+2a)<1$. Thus $-1<W<0$ throughout the growth, which selects the principal branch $W_0$ of the Lambert function:

$$x(t)=L+\frac1qW_0[-qU(t)]. \tag{10}$$

As a test, equation (5) was integrated numerically with the example's parameters and compared with (10) at seven times from $0.001\tau$ to $8\tau$. The thicknesses agreed to within $10^{-6}$ nm.

## The exponential approach

Equation (9) can be written $u=Ue^{qu}$. At late times $u$ is small, so

$$u=U\left[1+qU+O(q^2U^2)\right]. \tag{11}$$

The leading form is therefore

$$L-x\simeq a\exp\left(-\frac{2a}{A+2L}\right)e^{-t/\tau}. \tag{12}$$

The prefactor is smaller than $a$ because the early growth is faster than the final exponential. Since $e^{qu}>1$, the leading form underestimates the remaining growth and overestimates the thickness. Its error relative to the leading term is $qU$ to first order.

The same behaviour follows from the relative decay rate. Because $du/dt=-dx/dt$ and $p/p_0=u/a$,

$$-\frac1u\frac{du}{dt}=\frac{B_0}{a(A+2x)}. \tag{13}$$

This rate falls as the film thickens and tends to $1/\tau$. Physically, $B_0/(A+2L)$ is the growth rate that the final film would have at pressure $p_0$; $\tau$ is the time needed to grow $a$ at that rate. The approach is thus the discharge of a finite gas reservoir through the resistance of the finished film. In this continuum model the limit is not reached in a finite time.

## Large vessels and two controlling regimes

For $y\ll a$, expand the logarithm in (6):

$$\ln\frac a{a-y}=\frac ya+\frac{y^2}{2a^2}+\frac{y^3}{3a^3}+\cdots.$$

Multiplication by $aA_i+2a^2$ gives

$$A_iy+\frac{A_iy^2}{2a}+2ay+y^2+\frac{2y^3}{3a}+O(a^{-2}).$$

The term $2ay$ cancels against $-2ay$ in (6), leaving

$$B_0t=A_iy+y^2+\frac1a\left(\frac{A_iy^2}{2}+\frac{2y^3}{3}\right)+O(a^{-2}). \tag{14}$$

The first two terms are the constant-pressure law. Relative to that law's time, the leading correction is

$$\frac{\Delta t}{t_{\rm open}}=\frac ya\,\frac{A_i/2+2y/3}{A_i+y},$$

which lies between $y/(2a)$ and $2y/(3a)$. Keeping this leading correction below 1% is ensured by $y/a<0.015$, under the assumptions of the model.

Two other limits show what controls the shape of the curve:

- **Reaction or gas transfer in control.** If $A\gg2L$, the resistance hardly changes during growth. Then $qa\to0$, $\tau\to aA/B_0$ and $y\to a(1-e^{-t/\tau})$. The growth is exponential from the start.
- **Diffusion in control from a bare surface.** If $A\to0$ and $x_i=0$, then $qa\to1$. Early growth obeys $y^2\simeq B_0t$, while the late prefactor is $a/e$ and $\tau=2a^2/B_0$.

## Worked example: dry oxidation of silicon

Take closely stacked silicon wafers at 1273 K in dry oxygen, with $p_0=380$ Torr measured at furnace temperature. The gas volume per oxidizing area is $V/S=0.10$ cm and the starting oxide is 25 nm thick. Rough typical constants are $A=170$ nm and $B=12000$ nm²/h at 760 Torr, so equation (3) gives $B_0=6000$ nm²/h.

Silicon dioxide binds one O₂ molecule per SiO₂ unit. With a density of 2.2 g/cm³ and a molar mass of 60.08 g/mol, $N_1=2.205\times10^{22}$ cm⁻³. The gas contains $p_0/(k_BT)=2.883\times10^{18}$ molecules/cm³. Hence

$$a=\frac{(2.883\times10^{18})(0.10)}{2.205\times10^{22}}\ \text{cm}=130.7\ \text{nm},$$

and $L=25+130.7=155.7$ nm. With $A+2L=481.4$ nm,

$$\tau=\frac{(130.7\ \text{nm})(481.4\ \text{nm})}{6000\ \text{nm}^2/\text{h}}=10.5\ \text{h}.$$

For 90% of the available growth, $y=117.6$ nm and $x=142.6$ nm. Equation (6) gives

$$t=\tau\ln10-\frac{2ay}{B_0}=24.15-5.13=19.0\ \text{h}.$$

The next 9% of $a$, less than 12 nm, takes until 42.7 h. A schedule that asks for nearly complete use of the oxygen thus pays mainly for the tail.

| Time (h) | Sealed (nm) | Constant $p_0$ (nm) | Tail formula (nm) | Sealed pressure (Torr) |
|---:|---:|---:|---:|---:|
| 2 | 63.8 | 70.2 | 93.0 | 267 |
| 10 | 122.1 | 183.5 | 126.4 | 98 |
| 20 | 143.9 | 278.5 | 144.4 | 34 |
| 40 | 154.0 | 417.1 | 154.0 | 4.9 |

The tail formula is poor at 2 h. At 20 h it gives a remaining growth of 11.3 nm instead of 11.9 nm, an error of about 5% relative to its own value, in line with $qU=0.047$. The relative decay rate starts at 0.209 h⁻¹ and tends to 0.095 h⁻¹. A straight line fitted to the first part of a plot of $\ln(L-x)$ would therefore give too short a final time constant.

## Test of the transport assumptions

Equation (1) neglects oxygen stored in the film and the time needed to establish its profile. A separate calculation solved time-dependent diffusion with a moving interface and a gas reservoir depleted by the flux entering the film. It imposed neither equal fluxes nor a linear pressure fall. The example's $A$, $B_0$, $a$ and $x_i$ were kept, with 80% of $A$ assigned to the reaction and 20% to gas transfer. The film began with a steady-flow concentration profile.

For deliberately large ratios $C^*/N_1=0.004$ and $0.002$ at $p_0$, the largest thickness differences from (10), at five times from $0.25\tau$ to $4\tau$, were 0.060 and 0.030 nm. The largest departures of $p/p_0$ from the linear fall were $5.29\times10^{-4}$ and $2.65\times10^{-4}$. Both errors halve with the dissolved fraction, as expected for corrections of first order in that fraction. The thickness differences are still rising at $4\tau$. They level off near 0.073 and 0.037 nm, the oxide formed from the oxygen already dissolved in the starting film.

For oxygen in silicon dioxide, a rough solubility of $5\times10^{16}$ cm⁻³ at 760 Torr gives $C^*/N_1=1.1\times10^{-6}$ at 380 Torr. The dissolved oxygen then corresponds to at most about $2\times10^{-4}$ nm of oxide, and the diffusion time $L^2/D$ is about 0.03 s. Both are negligible here.

## Comparison with real oxidation

The growth constants lie in the usual range for dry oxidation of (111) silicon near 1273 K. On (100) wafers the linear constant $B/A$ is smaller by a factor of about 1.68. With $B$ unchanged this gives $A\approx290$ nm, $\tau=13.0$ h and a 90% time of 24.8 h, against 8.9 h at constant pressure. The vessel is unusual: production furnaces normally replenish the oxygen. The value $V/S=0.10$ cm corresponds to a gap of 0.20 cm between facing wafers when no other free volume is present. A larger free volume raises $a$ in proportion, at fixed pressure, temperature and area.

One doubtful assumption is that the interface reaction is linear in pressure. In dry oxidation the linear rate constant typically varies more weakly. As a rough model, let it vary as $p^n$ with $n=0.75$, keep its value at $p_{\rm ref}=760$ Torr fixed, and assign all of $A$ to the reaction. With $r=p/p_{\rm ref}$ and $B_{\rm ref}=B(p_{\rm ref})$,

$$\frac{dt}{dx}=\frac{A}{B_{\rm ref}r^n}+\frac{2x}{B_{\rm ref}r}.$$

Since $du=-dx$, multiplication by $u$ gives the local time constant. Using $u/(B_{\rm ref}r)=a/B_0$,

$$-\frac{dt}{d\ln u}=\frac a{B_0}\left(2x+Ar^{1-n}\right). \tag{15}$$

For $0<n<1$, the reaction term fades as $r\to0$. The far-tail constant becomes $2aL/B_0=6.8$ h instead of 10.5 h, but it is reached slowly: in the example the local time constant first rises above this value and then falls towards it. The time to 90% falls from 19.0 to 15.9 h, and that to 99% from 42.7 to 34.1 h. These times are 16% and 20% shorter than in the linear-pressure model. The limiting thickness does not change, because it follows from the oxygen count.

Temperature also matters. With rough activation energies of 1.2 eV for the parabolic constant and 2.0 eV for the linear one, a furnace 10 K hotter shortens $\tau$ from 10.5 to 9.4 h at fixed oxygen content.

Dry oxidation is also faster in thin films than equation (2) predicts. As an illustration, an enhancement that doubles the rate at zero thickness and decays over 7 nm adds 2.8% at 25 nm and changes the 90% time by less than 0.01 h. The real enhancement can be several times stronger, which would still change this time by only a few hundredths of an hour. The effect is small because of the starting oxide; it does not justify applying the law to a bare wafer.

Finally, at very low pressure silicon can lose oxide as SiO. Taking $10^{-3}$ Torr as a rough threshold, the linear-pressure model reaches it after about 129 h, and the model with $n=0.75$ after about 93 h. In both cases less than 0.001 nm of growth then remains. The mathematical limit should not be read as a promise of stability during an indefinite anneal.

## Implementation

1. Compute $a$ from the oxygen inventory and reject any target with $y\ge a$.
2. To find the time needed for a given thickness, use (6), evaluating the logarithm as $-\operatorname{log1p}(-y/a)$.
3. To find the thickness at a given time, use (10) with the principal branch. Since $1+W=(A_i+2y)/(A_i+2a)$, the argument approaches the branch point $-1/e$ when $A_i+2y\ll2a$, and with machine precision $\epsilon$ the rounding error in $x$ grows to about $\epsilon\,u\,(A_i+2a)/(A_i+2y)$. This is negligible in the example. For a very large vessel, or for the earliest growth on a bare surface, solve (6) or (14) for $y$ instead.
4. When $A_i+y\ll2a$, equation (6) subtracts two nearly equal terms. With machine precision $\epsilon$, the relative rounding error can reach about $2a\epsilon/(A_i+y)$. Switch to (14), whose large terms have already been cancelled, only when this exceeds the truncation error of (14), which is of order $(y/a)^2$.
5. Reserve (12) for late times at which $qU$ is well below the accepted relative error in the remaining growth. The actual error is somewhat larger than $qU$, which is only its first-order estimate.

If the measured pressure exponent of the linear rate constant differs from one, integrate the modified expression for $dt/dx$ instead of adjusting $\tau$ alone: by (15), the reaction term in the local time constant then depends on the pressure. The numerical output below gives the remaining values for the example.

## Table of computed values

```
temperature 1273 K; p0 380 Torr; reference 760 Torr
A 170 nm; B at reference 12000 nm^2/h; B0 6000 nm^2/h
oxide density 2.2 g/cm^3; molar mass 60.08 g/mol
gas volume per area 0.10 cm; xi 25 nm
N1 2.205e+22 cm^-3; O2 in gas 2.883e+18 cm^-3
available growth a 130.72 nm; limiting thickness L 155.72 nm
A+2xi 220.0 nm; A+2L 481.43 nm; q*a 0.5430
time constant tau 10.489 h = 37759 s
tail prefactor a*exp(-q*a) 75.94 nm
relative decay rate: start 0.2086, end 0.0953 1/h
growth rate at start 27.27 nm/h
t (h): sealed x, open x, exponential-tail x (nm); pressure (Torr)
   2: 63.76, 70.24, 92.96; 267.33
   5: 95.06, 120.18, 108.57; 176.34
  10: 122.05, 183.51, 126.45; 97.86
  20: 143.87, 278.46, 144.44; 34.45
  40: 154.03, 417.10, 154.04; 4.91
  60: 155.47, 525.00, 155.47; 0.72
part of a: x (nm); time sealed, open (h)
50 %: 90.36; 4.422, 3.108
90 %: 142.65; 19.025, 6.620
99 %: 154.41; 42.663, 7.536
transport test: C*/N1 0.004, 0.002
  largest thickness gap 0.0602, 0.0301 nm
  largest gap in p/p0 5.29e-04, 2.65e-04
linear rate as p^0.75, fixed at reference pressure:
  time to 50 %: 3.837 h
  time to 90 %: 15.949 h
  time to 99 %: 34.125 h
  far-tail time constant 6.785 h
thin-oxide rate doubled at x=0, decay length 7 nm:
  extra rate at xi 2.81 %; time to 90 % 19.017 h
activation energies: parabolic 1.2 eV, linear 2.0 eV
tau with furnace 10 K hotter 9.370 h
O2 solubility at reference 5.0e+16 cm^-3; C*/N1 1.13e-06
dissolved O2 as oxide, at most 1.8e-04 nm
O2 diffusivity implied by B0 7.35e-09 cm^2/s
diffusion time L^2/D 0.033 s
pressure reaches 1e-03 Torr at 129.1 h
```
